**Satellite-valley onset in a gated two-dimensional channel**

At zero temperature, satellite valleys begin to fill at n_c = DΔ, with D = g_s g_v m/(2πħ²). Here g_s and g_v are the spin and valley degeneracies of the lowest band, m is its density-of-states mass, and Δ is the satellite height. For g_s = g_v = 2, m = 0.5 free-electron masses and Δ = 0.1 eV, the output gives n_c = 4.177 × 10¹³ cm⁻². The program sorts and fills explicit levels of a periodic box, and asserts that the onset and the later division of electrons agree with the formulas. It also asserts agreement between numerical energy minimization and the gate-voltage and capacitance formulas, and between quadratures and the thermal, exchange and tunnelling expressions. Box counts test the corrections for spin splitting and nonparabolicity. For the rough MoS₂-on-HfO₂ parameters, the onset needs an insulator field of about 3.8 MV/cm, and the satellites hold about 20% of the electrons at that density at 300 K. The exchange and leakage figures are estimates of scale, not predictions for a particular device.

## Check in Python

```python
"""Onset of satellite-valley filling in a two-dimensional channel at T = 0.

Result under test: n_c = D*Delta, D = gs*gv*m/(2*pi*hbar^2), where
gs = gv = 2 are the spin and valley degeneracies of the lowest band,
m is its density-of-states mass, and Delta is the height of the satellite
minima above the lowest minimum. Bands are rigid and parabolic.
Internal units: eV, nm, V; sheet densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
Material parameters are rough values for monolayer MoS2 on HfO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import expit

# Inputs
mass, delta, flavours = 0.5, 0.1, 4
sat_mass, sat_flavours = 0.7, 6
kappa, thickness = 20.0, 5.0
kappa_sio2 = 3.9
breakdown_hfo2, breakdown_sio2 = 4.5, 10.0   # rough, MV/cm
temperature = 300.0
spin_split, band_gap = 0.003, 1.8            # rough, eV
barrier, tunnel_mass, layer = 2.0, 0.2, 0.65  # rough; eV, m0, nm

# Constants in internal units
h2_2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2
eps0 = sc.epsilon_0 / sc.e * 1e-9                 # electrons/(V nm)
kT = sc.k * temperature / sc.e

# Derived formulas
dos = flavours * mass / (4 * np.pi * h2_2m)
sat_dos = sat_flavours * sat_mass / (4 * np.pi * h2_2m)
n_c = dos * delta
k_f = np.sqrt(4 * np.pi * n_c / flavours)
sat_share = sat_dos / (dos + sat_dos)

# Test: fill explicit levels of a periodic box, lowest energy first.
box = 1000.0
k_axis = 2 * np.pi / box * np.arange(-300, 301)
kx, ky = np.meshgrid(k_axis, k_axis)
mx, my = 0.4, 0.625
assert abs(np.sqrt(mx * my) - mass) < 1e-12
low_levels = (h2_2m * (kx**2 / mx + ky**2 / my)).ravel()
sat_levels = (delta + h2_2m * (kx**2 + ky**2) / sat_mass).ravel()
levels = np.concatenate([low_levels, sat_levels])
is_sat = np.arange(levels.size) >= low_levels.size
order = np.argsort(levels)
levels, is_sat = levels[order], is_sat[order]
electrons = np.where(is_sat, sat_flavours, flavours)
first_sat = np.argmax(is_sat)
n_box = electrons[:first_sat].sum() / box**2
assert abs(n_box / n_c - 1) < 2e-3
assert round(n_box * 10, 1) == 4.2

# Test: division of the electrons added above the onset.
stop = np.searchsorted(levels, delta + 0.01)
added = electrons[first_sat:stop]
share_box = added[is_sat[first_sat:stop]].sum() / added.sum()
assert abs(share_box - sat_share) < 0.01

# Corrections from lowest-band spin splitting and nonparabolicity
n_split = dos * (delta - spin_split / 2)
split_count = (np.sum(low_levels < delta)
               + np.sum(low_levels + spin_split < delta))
n_split_box = flavours / 2 * split_count / box**2
assert abs((n_box - n_split_box) / (n_c - n_split) - 1) < 0.1
n_nonpar = dos * (delta + delta**2 / band_gap)
two_band = band_gap / 2 * (np.sqrt(1 + 4 * low_levels / band_gap) - 1)
n_nonpar_box = flavours * np.sum(two_band < delta) / box**2
assert abs(n_nonpar_box / n_nonpar - 1) < 2e-3

# Gate electrostatics
c_ox = eps0 * kappa / thickness
field = n_c / (eps0 * kappa)                      # V/nm
field_sio2 = n_c / (eps0 * kappa_sio2)
v_oxide = field * thickness
v_on = v_oxide + delta
c_below = 1 / (1 / c_ox + 1 / dos)
c_above = 1 / (1 / c_ox + 1 / (dos + sat_dos))


def populations(voltage):
    """Minimize field plus band energy minus the work of the source."""
    def energy(x):
        low, sat = x
        total = low + sat
        return (low**2 / (2 * dos) + sat**2 / (2 * sat_dos) + delta * sat
                + total**2 / (2 * c_ox) - voltage * total)
    fit = minimize(energy, [0.3, 0.05], method="L-BFGS-B",
                   bounds=[(0, None), (0, None)],
                   options={"ftol": 1e-15, "gtol": 1e-9, "maxiter": 2000})
    return fit.x


below_far, below = populations(v_on - 0.3), populations(v_on - 0.1)
above, above_far = populations(v_on + 0.1), populations(v_on + 0.3)
assert abs(populations(v_on).sum() / n_c - 1) < 1e-3
assert below[1] < 1e-4
assert abs(above[1] - sat_share * c_above * 0.1) < 2e-4
slope_below = (below.sum() - below_far.sum()) / 0.2
slope_above = (above_far.sum() - above.sum()) / 0.2
assert abs(slope_below / c_below - 1) < 2e-3
assert abs(slope_above / c_above - 1) < 2e-3


# Thermal populations
def thermal(mu, edge, density_of_states, kt=kT):
    return density_of_states * kt * np.logaddexp(0, (mu - edge) / kt)


def total_density(mu):
    return thermal(mu, 0, dos) + thermal(mu, delta, sat_dos)


def thermal_share(mu):
    return thermal(mu, delta, sat_dos) / total_density(mu)


mu_300 = brentq(lambda mu: total_density(mu) - n_c, -0.3, 0.3)
share_300 = thermal_share(mu_300)
mu_ten = brentq(lambda mu: thermal_share(mu) - 0.1, -0.1, 0.2)
n_ten = total_density(mu_ten)
for edge, density_of_states in ((0, dos), (delta, sat_dos)):
    direct = quad(lambda e: density_of_states * expit((mu_300 - e) / kT),
                  edge, edge + 1.5, points=[edge + 0.1], epsabs=1e-11)[0]
    assert abs(direct / thermal(mu_300, edge, density_of_states) - 1) < 1e-6
assert abs(thermal(delta, 0, dos, kT / 100) / n_c - 1) < 1e-8

# Intravalley exchange at the Fermi wave vector, static screening
kappa_mean = (kappa + 1) / 2
coulomb = 1 / (2 * eps0 * kappa_mean)             # eV nm
q_tf = coulomb * dos


def exchange(density, screening):
    kf = np.sqrt(4 * np.pi * density / flavours)

    def radial(theta):
        reach = 2 * kf * np.cos(theta)
        return reach - screening * np.log1p(reach / screening)
    return coulomb / (4 * np.pi**2) * 2 * quad(radial, 0, np.pi / 2)[0]


shift = exchange(n_c, q_tf)
bare_shift = exchange(n_c, 1e-9)
assert abs(bare_shift / (coulomb * k_f / np.pi**2) - 1) < 1e-5
radius = (np.arange(500) + 0.5) * k_f / 500
angle = (np.arange(600) + 0.5) * 2 * np.pi / 600
rr, aa = np.meshgrid(radius, angle)
distance = np.sqrt(rr**2 + k_f**2 - 2 * rr * k_f * np.cos(aa))
disk = np.sum(rr / (distance + q_tf)) * (k_f / 500) * (2 * np.pi / 600)
assert abs(coulomb * disk / (4 * np.pi**2) / shift - 1) < 1e-3
n_exchange = brentq(lambda n: n / dos - exchange(n, q_tf) - delta,
                    n_c, 4 * n_c)
assert n_exchange > n_c

# Tunnelling from the channel Fermi level through the tilted barrier
barrier_end = barrier - v_oxide
assert barrier_end > 0
wave_factor = np.sqrt(tunnel_mass / h2_2m)
exponent = 4 / 3 * wave_factor * (barrier**1.5 - barrier_end**1.5) / field
exponent_direct = quad(lambda x: 2 * wave_factor
                       * np.sqrt(barrier - field * x), 0, thickness)[0]
assert abs(exponent_direct / exponent - 1) < 1e-6
attempt = np.pi * sc.hbar / (2 * mass * sc.m_e * (layer * 1e-9)**2)
leakage = sc.e * n_c * 1e14 * attempt * np.exp(-exponent)

to_uf = sc.e * 1e14 * 1e6                         # to uF/cm^2


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Lowest-band mass", mass, "m0")
show("Lowest-band spin x valley degeneracy", flavours)
show("Satellite height", delta, "eV")
show("Density of states", f"{dos*1e14:.3e}", "eV^-1 cm^-2")
show("Onset density, formula", f"{n_c*1e14:.3e}", "cm^-2")
show("Onset density, formula, SI", f"{n_c*1e18:.3e}", "m^-2")
show("Onset density, filled box levels", f"{n_box*1e14:.3e}", "cm^-2")
show("Box side", box, "nm")
show("Box-test masses mx, my", f"{mx}, {my}", "m0")
show("Fermi wave vector at onset", f"{k_f:.3f}", "nm^-1")
show("Onset change per 10 meV of height", f"{dos*1e12:.2e}", "cm^-2")
show("Satellite mass (rough)", sat_mass, "m0")
show("Satellite spin x valley degeneracy", sat_flavours)
show("Satellite share of added electrons, formula", f"{sat_share:.3f}")
show("Satellite share of added electrons, box", f"{share_box:.3f}")
show("HfO2 relative permittivity (rough)", kappa)
show("HfO2 thickness", thickness, "nm")
show("Sheet charge at onset", f"{n_c*sc.e*1e20:.2f}", "uC/cm2")
show("HfO2 field at onset", f"{field*10:.2f}", "MV/cm")
show("HfO2 breakdown field (rough)", breakdown_hfo2, "MV/cm")
show("SiO2 relative permittivity", kappa_sio2)
show("SiO2 field at same density", f"{field_sio2*10:.1f}", "MV/cm")
show("SiO2 breakdown field (rough)", breakdown_sio2, "MV/cm")
show("Oxide voltage at onset", f"{v_oxide:.3f}", "V")
show("Gate voltage at onset, from band edge", f"{v_on:.3f}", "V")
show("Oxide capacitance", f"{c_ox*to_uf:.3f}", "uF/cm2")
show("Quantum capacitance below onset", f"{dos*to_uf:.1f}", "uF/cm2")
show("Quantum capacitance above onset",
     f"{(dos+sat_dos)*to_uf:.1f}", "uF/cm2")
show("Gate capacitance below onset", f"{c_below*to_uf:.3f}", "uF/cm2")
show("Gate capacitance above onset", f"{c_above*to_uf:.3f}", "uF/cm2")
show("Temperature of use", temperature, "K")
show("Thermal energy", f"{kT:.5f}", "eV")
show("Chemical potential at onset density, warm", f"{mu_300:.4f}", "eV")
show("Satellite share at onset density, warm", f"{100*share_300:.1f}", "%")
show("Density for 10% satellite share, warm", f"{n_ten*1e14:.2e}", "cm^-2")
show("Lowest-band spin splitting (rough)", spin_split, "eV")
show("Onset with spin splitting", f"{n_split*1e14:.3e}", "cm^-2")
show("Band gap for nonparabolicity (rough)", band_gap, "eV")
show("Onset with nonparabolicity", f"{n_nonpar*1e14:.3e}", "cm^-2")
show("Mean relative permittivity for exchange", kappa_mean)
show("Thomas-Fermi wave vector", f"{q_tf:.2f}", "nm^-1")
show("Exchange lowering, unscreened", f"{bare_shift:.3f}", "eV")
show("Exchange lowering, screened", f"{shift:.4f}", "eV")
show("Onset with screened intravalley exchange",
     f"{n_exchange*1e14:.2e}", "cm^-2")
show("Tunnel barrier from Fermi level (rough)", barrier, "eV")
show("Tunnel mass (rough)", tunnel_mass, "m0")
show("Layer thickness for attempt rate (rough)", layer, "nm")
show("Attempt rate", f"{attempt:.1e}", "s^-1")
show("WKB exponent", f"{exponent:.1f}")
show("Gate leakage, order of magnitude", f"{leakage:.0e}", "A/cm2")
print("PASS")
```

Printed output:

```
Lowest-band mass: 0.5 m0
Lowest-band spin x valley degeneracy: 4
Satellite height: 0.1 eV
Density of states: 4.177e+14 eV^-1 cm^-2
Onset density, formula: 4.177e+13 cm^-2
Onset density, formula, SI: 4.177e+17 m^-2
Onset density, filled box levels: 4.177e+13 cm^-2
Box side: 1000.0 nm
Box-test masses mx, my: 0.4, 0.625 m0
Fermi wave vector at onset: 1.146 nm^-1
Onset change per 10 meV of height: 4.18e+12 cm^-2
Satellite mass (rough): 0.7 m0
Satellite spin x valley degeneracy: 6
Satellite share of added electrons, formula: 0.677
Satellite share of added electrons, box: 0.677
HfO2 relative permittivity (rough): 20.0
HfO2 thickness: 5.0 nm
Sheet charge at onset: 6.69 uC/cm2
HfO2 field at onset: 3.78 MV/cm
HfO2 breakdown field (rough): 4.5 MV/cm
SiO2 relative permittivity: 3.9
SiO2 field at same density: 19.4 MV/cm
SiO2 breakdown field (rough): 10.0 MV/cm
Oxide voltage at onset: 1.890 V
Gate voltage at onset, from band edge: 1.990 V
Oxide capacitance: 3.542 uF/cm2
Quantum capacitance below onset: 66.9 uF/cm2
Quantum capacitance above onset: 207.5 uF/cm2
Gate capacitance below onset: 3.364 uF/cm2
Gate capacitance above onset: 3.482 uF/cm2
Temperature of use: 300.0 K
Thermal energy: 0.02585 eV
Chemical potential at onset density, warm: 0.0789 eV
Satellite share at onset density, warm: 19.9 %
Density for 10% satellite share, warm: 2.05e+13 cm^-2
Lowest-band spin splitting (rough): 0.003 eV
Onset with spin splitting: 4.115e+13 cm^-2
Band gap for nonparabolicity (rough): 1.8 eV
Onset with nonparabolicity: 4.409e+13 cm^-2
Mean relative permittivity for exchange: 10.5
Thomas-Fermi wave vector: 3.60 nm^-1
Exchange lowering, unscreened: 0.100 eV
Exchange lowering, screened: 0.0186 eV
Onset with screened intravalley exchange: 5.10e+13 cm^-2
Tunnel barrier from Fermi level (rough): 2.0 eV
Tunnel mass (rough): 0.2 m0
Layer thickness for attempt rate (rough): 0.65 nm
Attempt rate: 8.6e+14 s^-1
WKB exponent: 22.6
Gate leakage, order of magnitude: 9e-01 A/cm2
PASS
```
